# Comment: The Alpha Z Term Is Not Constant under Volume Change: a program that tests the result

```python
"""
Result under test: in a neutral plane-wave pseudopotential calculation the
G=0 remainder is E_alpha = N * sum(alpha) / Omega, with
alpha = integral d^3r [V_loc(r) + Z/r], N electrons and cell volume Omega.
It exerts no force but contributes the pressure E_alpha / Omega.
Internal units: hartree and bohr. sigma is the width of the ionic Gaussian
charge, a the cubic lattice constant, T the electronic kinetic energy.
The model crystal is simple cubic with one ion per cell.
"""
from itertools import combinations_with_replacement, permutations, product
import numpy as np
from scipy.constants import physical_constants, e as e_charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, expit, entr

HA = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
P_EV = HA / BOHR**3
GPA = e_charge * 1e30 / 1e9
PI = np.pi


def integer_cube(limit):
    return np.array(list(product(range(-limit, limit + 1), repeat=3)))


def ewald(charges, positions, a):
    """Point ions in a uniform neutralizing background."""
    omega, eta = a**3, 2.0 / a
    cells = integer_cube(4)
    m = cells[np.any(cells != 0, axis=1)]
    g = 2 * PI * m / a
    g2 = np.sum(g**2, axis=1)
    s = np.exp(-1j * g @ positions.T) @ charges
    energy = 2 * PI / omega * np.sum(abs(s)**2 * np.exp(-g2 / (4 * eta**2)) / g2)
    energy -= PI * np.sum(charges)**2 / (2 * omega * eta**2)
    energy -= eta / np.sqrt(PI) * np.sum(charges**2)
    for i, zi in enumerate(charges):
        for j, zj in enumerate(charges):
            r = np.linalg.norm(cells * a + positions[j] - positions[i], axis=1)
            r = r[r > 1e-10]
            energy += 0.5 * zi * zj * np.sum(erfc(eta * r) / r)
    return energy


def alpha_from_definition(z, sigma, c=0.0):
    """V_loc = -z erf(r/(sqrt2 sigma))/r + c exp(-r^2/(2 sigma^2))."""
    def integrand(r):
        return 4 * PI * (r * z * erfc(r / (np.sqrt(2) * sigma))
                         + r**2 * c * np.exp(-r**2 / (2 * sigma**2)))
    return quad(integrand, 0, 14 * sigma, epsabs=1e-12, epsrel=1e-11)[0]


# ---- Test with two unlike ions, each with a neutralizing electron cloud ----
pair_z = np.array([1.0, 3.0])
pair_sigma = np.array([0.8, 0.6])
pair_c = np.array([0.5, -1.2])
pair_cloud = np.array([1.0, 1.3])
pair_a = 9.0
pair_alpha = np.array([alpha_from_definition(*p)
                       for p in zip(pair_z, pair_sigma, pair_c)])


def real_space_energy(positions):
    """Short-ranged sum over neutral atoms; no reciprocal space."""
    cells = integer_cube(4) * pair_a
    total = 0.0
    for i in range(2):
        for j in range(2):
            r = np.linalg.norm(cells + positions[j] - positions[i], axis=1)
            same = r < 1e-10
            safe = np.where(same, 1.0, r)

            def smeared(t):
                return np.where(same, np.sqrt(2 / (PI * t)),
                                erf(safe / np.sqrt(2 * t)) / safe)
            t_ee = pair_cloud[i]**2 + pair_cloud[j]**2
            t_ie = pair_sigma[i]**2 + pair_cloud[j]**2
            point = np.where(same, 0.0, 1 / safe)
            coulomb_pair = 0.5 * point + 0.5 * smeared(t_ee) - smeared(t_ie)
            total += pair_z[i] * pair_z[j] * np.sum(coulomb_pair)
            total += (pair_z[j] * pair_c[i] * (pair_sigma[i]**2 / t_ie)**1.5
                      * np.sum(np.exp(-r**2 / (2 * t_ie))))
    return total


def energy_without_g0(positions):
    """Hartree and local sums over nonzero G, plus Ewald."""
    omega = pair_a**3
    m = integer_cube(10)
    g = 2 * PI * m[np.any(m != 0, axis=1)] / pair_a
    g2 = np.sum(g**2, axis=1)
    phase = np.exp(-1j * g @ positions.T)
    electrons = np.sum(phase * pair_z
                       * np.exp(-g2[:, None] * pair_cloud**2 / 2), axis=1)
    form = (-4 * PI * pair_z / g2[:, None]
            + pair_c * (2 * PI * pair_sigma**2)**1.5)
    form = form * np.exp(-g2[:, None] * pair_sigma**2 / 2)
    local = np.sum(phase * form, axis=1)
    hartree = 2 * PI / omega * np.sum(abs(electrons)**2 / g2)
    attraction = np.sum(np.conj(electrons) * local).real / omega
    return hartree + attraction + ewald(pair_z, positions, pair_a)


pair_expected = pair_z.sum() * pair_alpha.sum() / pair_a**3
pair_missing = []
for shift in (0.0, 0.7):
    pos = np.array([[0.0, 0.0, 0.0], [3.5 + shift, 4.1, 4.6]])
    pair_missing.append(real_space_energy(pos) - energy_without_g0(pos))
assert np.allclose(pair_missing, pair_expected, rtol=0, atol=1e-8)

# ---- Self-consistent plane-wave model crystal ----
Z = 1.0
SIGMA = 0.9 / BOHR
KT = 0.25 / HA
NGRID = 12
ALPHA = alpha_from_definition(Z, SIGMA)
assert abs(ALPHA - 2 * PI * Z * SIGMA**2) < 1e-8
freq = np.fft.fftfreq(NGRID) * NGRID
M2 = (freq[:, None, None]**2 + freq[None, :, None]**2
      + freq[None, None, :]**2)


def symmetrize(x):
    """Average Fourier coefficients over the cubic point group."""
    for axis in range(3):
        x = 0.5 * (x + np.roll(np.flip(x, axis), 1, axis))
    return sum(x.transpose(p) for p in permutations(range(3))) / 6


def exchange_correlation(n):
    """Slater exchange and Wigner correlation: energy per electron, potential."""
    rs = (3 / (4 * PI * n))**(1 / 3)
    ex = -0.75 * (3 * n / PI)**(1 / 3)
    ec = -0.44 / (rs + 7.8)
    return ex + ec, 4 * ex / 3 + ec - rs / 3 * 0.44 / (rs + 7.8)**2


def solve(a, mesh=10, m2_max=5):
    omega = a**3
    basis = integer_cube(2)
    basis = basis[np.sum(basis**2, axis=1) <= m2_max]
    nb = len(basis)
    diff = (basis[:, None] - basis[None]) % NGRID
    flat = (diff[..., 0] * NGRID + diff[..., 1]) * NGRID + diff[..., 2]
    triples = list(combinations_with_replacement(range(mesh // 2), 3))
    k = (np.array(triples) + 0.5) / mesh
    weight = np.array([8 * len(set(permutations(t))) for t in triples]) / mesh**3
    kinetic = 0.5 * (2 * PI / a)**2 * np.sum((k[:, None] + basis)**2, axis=2)
    g2 = (2 * PI / a)**2 * M2
    coulomb = np.where(M2 > 0, 4 * PI / np.where(M2 > 0, g2, 1.0), 0.0)
    v_local = -Z * coulomb * np.exp(-g2 * SIGMA**2 / 2) / omega
    n_g = np.zeros((NGRID,) * 3)
    n_g[0, 0, 0] = Z / omega
    converged = False
    for _ in range(80):
        n_r = np.fft.ifftn(n_g).real * NGRID**3
        v_xc = np.fft.fftn(exchange_correlation(n_r)[1]).real / NGRID**3
        potential = v_local + coulomb * n_g + v_xc
        h = np.repeat(potential.ravel()[flat][None], len(k), axis=0)
        h[:, np.arange(nb), np.arange(nb)] += kinetic
        levels, c = np.linalg.eigh(h)

        def excess(mu):
            return 2 * np.sum(weight[:, None] * expit((mu - levels) / KT)) - Z
        mu = brentq(excess, levels.min() - 1, levels.max() + 1, xtol=1e-13)
        f = expit((mu - levels) / KT)
        occ = 2 * weight[:, None] * f
        dm = np.matmul(c * occ[:, None, :], c.transpose(0, 2, 1)).sum(axis=0)
        new = np.bincount(flat.ravel(), dm.ravel(), minlength=NGRID**3)
        new = symmetrize(new.reshape((NGRID,) * 3)) / omega
        change = np.max(abs(new - n_g)) * omega
        if change < 1e-8:
            converged = True
            break
        n_g = n_g + 0.7 * (new - n_g)
    assert converged
    n_g = new
    n_r = np.fft.ifftn(n_g).real * NGRID**3
    assert n_r.min() > 0
    eps, vxc = exchange_correlation(n_r)
    t = np.sum(np.sum(c**2 * occ[:, None, :], axis=2) * kinetic)
    entropy_term = -2 * KT * np.sum(weight[:, None] * (entr(f) + entr(1 - f)))
    hartree = omega / 2 * np.sum(coulomb * n_g**2)
    local_g = omega * n_g * v_local
    exc = omega * np.mean(n_r * eps)
    ion = ewald(np.array([Z]), np.zeros((1, 3)), a)
    e_alpha = Z * ALPHA / omega
    pressure = {
        "kinetic": 2 * t / 3 / omega,
        "Hartree": hartree / 3 / omega,
        "exchange-correlation": np.mean(n_r * vxc) - exc / omega,
        "local, G not 0": np.sum(local_g * (1 - g2 * SIGMA**2)) / 3 / omega,
        "Ewald": ion / 3 / omega,
        "alpha Z": e_alpha / omega}
    electronic = t + entropy_term + exc
    return {"omega": omega, "e_alpha": e_alpha, "terms": pressure,
            "p": sum(pressure.values()), "n_g": n_g, "coulomb": coulomb,
            "g2": g2, "electronic": electronic,
            "energy": electronic + hartree + local_g.sum() + ion + e_alpha}


def neutral_density_energy(a, state):
    """Electrostatics from the total neutral charge, without using alpha."""
    omega = state["omega"]
    charge = state["n_g"] - Z / omega * np.exp(-state["g2"] * SIGMA**2 / 2)
    energy = omega / 2 * np.sum(state["coulomb"] * charge**2)
    energy -= Z**2 / (2 * np.sqrt(PI) * SIGMA)
    r = np.linalg.norm(integer_cube(4) * a, axis=1)
    r = r[r > 0]
    energy += 0.5 * Z**2 * np.sum(erfc(r / (2 * SIGMA)) / r)
    return state["electronic"] + energy


# Volume derivative of the alpha-free energy at a compressed lattice constant.
a_test, step = 3.2 / BOHR, 0.01
middle = solve(a_test)
neutral_middle = neutral_density_energy(a_test, middle)
assert abs(neutral_middle - middle["energy"]) < 1e-7
plus, minus = solve(a_test + step), solve(a_test - step)
p_numeric = -(neutral_density_energy(a_test + step, plus)
              - neutral_density_energy(a_test - step, minus)) \
    / (plus["omega"] - minus["omega"])
p_alpha_test = middle["e_alpha"] / middle["omega"]
p_truncated = middle["p"] - p_alpha_test
assert abs(p_numeric - middle["p"]) < 1e-3 * p_alpha_test
assert abs((p_numeric - p_truncated) / p_alpha_test - 1) < 1e-3


def equilibrium(low, high, keep_alpha, mesh=10):
    def pressure(a):
        s = solve(a, mesh)
        return s["p"] - (0 if keep_alpha else s["e_alpha"] / s["omega"])
    return brentq(pressure, low, high, xtol=1e-5)


a_full = equilibrium(2.5 / BOHR, 4.5 / BOHR, True)
a_omit = equilibrium(1.0 / BOHR, 2.0 / BOHR, False)
full, omit = solve(a_full), solve(a_omit)
near_full = [solve(a_full * x) for x in (0.98, 1.02)]
near_omit = [solve(a_omit * x) for x in (0.98, 1.02)]
assert all(s["energy"] > full["energy"] for s in near_full)
assert all(s["energy"] - s["e_alpha"] > omit["energy"] - omit["e_alpha"]
           for s in near_omit)
bulk = -full["omega"] * (near_full[1]["p"] - near_full[0]["p"]) \
    / (near_full[1]["omega"] - near_full[0]["omega"])
p_alpha = full["e_alpha"] / full["omega"]
linear = -p_alpha / (3 * bulk)
assert bulk > 0 and a_omit < a_full

# Convergence of the basis and of the Brillouin-zone mesh.
basis_change = solve(a_full, m2_max=8)["energy"] - full["energy"]
a_full_12 = equilibrium(0.93 * a_full, 1.07 * a_full, True, 12)
a_omit_12 = equilibrium(0.93 * a_omit, 1.07 * a_omit, False, 12)
assert abs(basis_change) * HA < 2e-3
assert abs(a_full_12 / a_full - 1) < 0.02
assert abs(a_omit_12 / a_omit - 1) < 0.02

print("TWO-ION TEST")
print(f"cell edge: {pair_a * BOHR:.4f} angstrom")
print(f"predicted E_alpha: {pair_expected * HA:.6f} eV")
print(f"missing energy, first position: {pair_missing[0] * HA:.6f} eV")
print(f"missing energy, atom moved: {pair_missing[1] * HA:.6f} eV")
print(f"atom displacement: {0.7 * BOHR:.4f} angstrom")
print("MODEL CRYSTAL")
print(f"ionic charge Z: {Z:.0f}")
print(f"sigma: {SIGMA * BOHR:.3f} angstrom")
print(f"smearing kT: {KT * HA:.3f} eV")
print(f"alpha: {ALPHA * HA * BOHR**3:.4f} eV angstrom^3")
print("PRESSURE TEST")
print(f"lattice constant: {a_test * BOHR:.3f} angstrom")
print(f"energy, standard sum: {middle['energy'] * HA:.6f} eV")
print(f"energy, neutral density: {neutral_middle * HA:.6f} eV")
print(f"pressure from energy slope: {p_numeric * P_EV:.6f} eV/angstrom^3")
print(f"pressure formula, full: {middle['p'] * P_EV:.6f} eV/angstrom^3")
print(f"pressure formula, alpha omitted: {p_truncated * P_EV:.6f} eV/angstrom^3")
print(f"E_alpha/Omega: {p_alpha_test * P_EV:.6f} eV/angstrom^3")
print("EQUILIBRIUM")
print(f"lattice constant, full: {a_full * BOHR:.3f} angstrom")
print(f"lattice constant, alpha omitted: {a_omit * BOHR:.3f} angstrom")
print(f"relative lattice error: {100 * (a_omit / a_full - 1):.1f} percent")
print(f"volume, full: {full['omega'] * BOHR**3:.3f} angstrom^3")
print(f"volume, alpha omitted: {omit['omega'] * BOHR**3:.3f} angstrom^3")
print(f"E_alpha at full equilibrium: {full['e_alpha'] * HA:.4f} eV")
print(f"E_alpha at false equilibrium: {omit['e_alpha'] * HA:.4f} eV")
print("PRESSURE TERMS AT FULL EQUILIBRIUM")
for name, value in full["terms"].items():
    print(f"{name}: {value * P_EV:.6f} eV/angstrom^3")
print(f"sum: {full['p'] * P_EV:.6f} eV/angstrom^3")
print(f"alpha pressure converted: {p_alpha * P_EV * GPA:.3f} GPa")
print(f"bulk modulus from secant slope: {bulk * P_EV:.5f} eV/angstrom^3")
print(f"linear estimate of lattice error, secant modulus: {100 * linear:.1f} percent")
print("CONVERGENCE")
print(f"energy change, 57 to 93 plane waves: {basis_change * HA * 1000:.4f} meV")
print(f"full lattice constant, 12^3 mesh: {a_full_12 * BOHR:.3f} angstrom")
print(f"omitted-alpha lattice constant, 12^3 mesh: {a_omit_12 * BOHR:.3f} angstrom")
print("all good")
```

Output:

```
TWO-ION TEST
cell edge: 4.7626 angstrom
predicted E_alpha: 1.606059 eV
missing energy, first position: 1.606059 eV
missing energy, atom moved: 1.606059 eV
atom displacement: 0.3704 angstrom
MODEL CRYSTAL
ionic charge Z: 1
sigma: 0.900 angstrom
smearing kT: 0.250 eV
alpha: 73.2853 eV angstrom^3
PRESSURE TEST
lattice constant: 3.200 angstrom
energy, standard sum: -6.470419 eV
energy, neutral density: -6.470419 eV
pressure from energy slope: 0.014200 eV/angstrom^3
pressure formula, full: 0.014200 eV/angstrom^3
pressure formula, alpha omitted: -0.054052 eV/angstrom^3
E_alpha/Omega: 0.068252 eV/angstrom^3
EQUILIBRIUM
lattice constant, full: 3.539 angstrom
lattice constant, alpha omitted: 1.398 angstrom
relative lattice error: -60.5 percent
volume, full: 44.333 angstrom^3
volume, alpha omitted: 2.730 angstrom^3
E_alpha at full equilibrium: 1.6530 eV
E_alpha at false equilibrium: 26.8414 eV
PRESSURE TERMS AT FULL EQUILIBRIUM
kinetic: 0.028715 eV/angstrom^3
Hartree: 0.000256 eV/angstrom^3
exchange-correlation: -0.025462 eV/angstrom^3
local, G not 0: 0.002602 eV/angstrom^3
Ewald: -0.043397 eV/angstrom^3
alpha Z: 0.037287 eV/angstrom^3
sum: -0.000000 eV/angstrom^3
alpha pressure converted: 5.974 GPa
bulk modulus from secant slope: 0.02734 eV/angstrom^3
linear estimate of lattice error, secant modulus: -45.5 percent
CONVERGENCE
energy change, 57 to 93 plane waves: -0.0012 meV
full lattice constant, 12^3 mesh: 3.539 angstrom
omitted-alpha lattice constant, 12^3 mesh: 1.397 angstrom
all good
```
